**Local Preston exponent with an Arrhenius reaction and frictional heating**

For a reaction-limited removal rate R = A exp(−E/(R_g T)) and a surface temperature T = T₀ + βpV, the local exponent is n = E(T − T₀)/(R_g T²). Here E is the activation energy, R_g the gas constant, p the pressure, V the sliding speed, T₀ the surface temperature without friction and β the temperature rise per unit of pV. The program asserts that this formula agrees with numerical derivatives of rates whose temperatures come from solved heat balances, including a thermal network with two unequal reservoirs. It also asserts the finite-range law, the maximum of n, the local minimum of R/(pV) at n = 1, and the formulas for a mechanical step in series and for the other corrections. A one-dimensional transient heat-conduction calculation agrees with the flash-heating formula to within 2 percent; both neglect sideways spreading of heat, so the formula gives an upper estimate. For the TaN barrier example, built on rough or round inputs, the temperature rise is 11.2 K and n is 0.70. Doubling the load raises n to 1.31, so the removal rate does not follow a single power law in pV over that range. Cooling that improves as the square root of speed halves the speed exponent to 0.35, and warm-up lowers the exponent of removed thickness to 0.52.

## Check in Python

```python
"""Local Preston exponent of reaction-limited chemical-mechanical polishing.

Result under test: if the removal rate is R = A exp(-E/(Rg T)) and the surface
temperature is T = T0 + beta*P with P = pressure*speed, then
    n = d ln R / d ln P = E*(T - T0)/(Rg*T**2).
E: activation energy, Rg: gas constant, T0: surface temperature without
friction, beta = friction coefficient / thermal conductance per area.
Inputs are rough typical or round model values for a TaN barrier polish.
SI units inside, except removal rates in nm/min.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

Rg = constants.R
E = 50e3                 # J/mol
T0 = 298.0               # K
pressure = 14e3          # Pa
speed = 1.0              # m/s
friction = 0.4
conductance = 500.0      # W/(m^2 K)
rate_ref = 50.0          # nm/min at the operating point
load = pressure * speed  # W/m^2 before the friction coefficient
beta = friction / conductance
rise = beta * load
T1 = T0 + rise


def arrhenius_rate(T):
    return rate_ref * np.exp(-E / Rg * (1 / T - 1 / T1))


def exponent_formula(T, T_zero=T0):
    return E * (T - T_zero) / (Rg * T**2)


def log_slope(function, x, step=1e-3):
    up, down = function(x * np.exp(step)), function(x * np.exp(-step))
    return (np.log(up) - np.log(down)) / (2 * step)


def solved_temperature(p, v, cooling_power=0.0, softening=0.0, heat_per_rate=0.0):
    """Root of the steady heat balance, with optional neglected effects."""
    def imbalance(T):
        h = conductance * (v / speed)**cooling_power
        mu = friction * np.exp(softening * (T - T1))
        return h * (T - T0) - mu * p * v - heat_per_rate * arrhenius_rate(T)
    return brentq(imbalance, T0 - 1, T0 + 60, xtol=1e-12, rtol=1e-15 * 4)


def rate_linear(P):
    return arrhenius_rate(T0 + beta * P)


# Main result: separate pressure and speed exponents from the heat balance
n = exponent_formula(T1)
n_p = log_slope(lambda p: arrhenius_rate(solved_temperature(p, speed)), pressure)
n_v = log_slope(lambda v: arrhenius_rate(solved_temperature(pressure, v)), speed)
assert abs(n_p - n) < 1e-5 and abs(n_v - n) < 1e-5

# Thermal network: friction heats node 3; ends are unequal reservoirs
links = np.array([900.0, 1200.0, 800.0, 2000.0, 1500.0, 600.0])
T_pad, T_carrier = 301.0, 295.0


def network_temperature(P):
    matrix = np.zeros((7, 7))
    for i, g in enumerate(links):
        matrix[i:i + 2, i:i + 2] += g * np.array([[1, -1], [-1, 1]])
    source = np.zeros(7)
    source[3] = friction * P
    for node, value in ((0, T_pad), (6, T_carrier)):
        matrix[node] = 0
        matrix[node, node] = 1
        source[node] = value
    return np.linalg.solve(matrix, source)[3]


h_pad, h_carrier = 1 / np.sum(1 / links[:3]), 1 / np.sum(1 / links[3:])
T_zero_net = (h_pad * T_pad + h_carrier * T_carrier) / (h_pad + h_carrier)
T_net = T_zero_net + friction * load / (h_pad + h_carrier)
assert abs(network_temperature(load) - T_net) < 1e-8
n_net = log_slope(lambda P: arrhenius_rate(network_temperature(P)), load)
assert abs(n_net - exponent_formula(T_net, T_zero_net)) < 1e-5

# Reservoir heating at fixed load gives the exponent without knowing E
dT = 1e-3
sensitivity = (np.log(arrhenius_rate(T0 + dT + beta * load))
               - np.log(arrhenius_rate(T0 - dT + beta * load))) / (2 * dT)
assert abs(rise * sensitivity - n_p) < 1e-5

# Drift of the exponent, its maximum, and the finite-range law
s = 1e-2
drift = (log_slope(rate_linear, load * np.exp(s))
         - log_slope(rate_linear, load * np.exp(-s))) / (2 * s)
drift_formula = n * (T0 - rise) / T1
assert abs(drift - drift_formula) < 1e-3
peak = minimize_scalar(lambda x: -log_slope(rate_linear, x / beta),
                       bounds=(50, 1500), method="bounded",
                       options={"xatol": 1e-5})
n_max = E / (4 * Rg * T0)
assert abs(peak.x / T0 - 1) < 1e-3 and abs(-peak.fun / n_max - 1) < 1e-5
ratio_double = rate_linear(2 * load) / rate_linear(load)
ratio_half = rate_linear(load / 2) / rate_linear(load)
for factor, ratio in ((2.0, ratio_double), (0.5, ratio_half)):
    area = quad(lambda y: exponent_formula(T0 + beta * load * np.exp(y)),
                0, np.log(factor))[0]
    assert abs(area - np.log(ratio)) < 1e-9

# Unit exponent: local minimum of rate/load
a = E / Rg
rise_unit = (a - 2 * T0 - np.sqrt(a**2 - 4 * a * T0)) / 2
lowest = minimize_scalar(lambda x: np.log(rate_linear(x / beta) / x),
                         bounds=(3, 60), method="bounded",
                         options={"xatol": 1e-8})
assert abs(lowest.x / rise_unit - 1) < 1e-4

# Mechanical removal step in series with the reaction
mechanical_ref = 500.0   # nm/min at the operating load


def series_rate(P):
    return 1 / (1 / rate_linear(P) + load / (mechanical_ref * P))


series_table = []
for fraction in (0.001, 0.01, 0.1, 0.5, 1.0, 2.0):
    P = fraction * load
    r = rate_linear(P) / (mechanical_ref * fraction)
    n_series = (exponent_formula(T0 + beta * P) + r) / (1 + r)
    assert abs(log_slope(series_rate, P) - n_series) < 1e-5
    series_table.append((fraction, r, n_series))
assert series_table[0][2] > 0.95   # mechanical limit at small load

# Speed-dependent cooling
m = 0.5
n_p_cool = log_slope(lambda p: arrhenius_rate(
    solved_temperature(p, speed, cooling_power=m)), pressure)
n_v_cool = log_slope(lambda v: arrhenius_rate(
    solved_temperature(pressure, v, cooling_power=m)), speed)
assert abs(n_p_cool - n) < 1e-5 and abs(n_v_cool - (1 - m) * n) < 1e-5

# Friction coefficient that falls on heating
softening = -0.01        # 1/K, d ln(mu)/dT
n_soft = log_slope(lambda p: arrhenius_rate(
    solved_temperature(p, speed, softening=softening)), pressure)
assert abs(n_soft - n / (1 - rise * softening)) < 1e-5

# Heat released by oxidation of TaN
density, molar_mass, reaction_heat = 14e3, 0.195, 1.0e6  # kg/m3, kg/mol, J/mol
heat_per_rate = 1e-9 / 60 * density / molar_mass * reaction_heat
T_react = solved_temperature(pressure, speed, heat_per_rate=heat_per_rate)
q_react = heat_per_rate * arrhenius_rate(T_react)
slope_T = E / (Rg * T_react**2)
n_react_formula = slope_T * rise / (1 - q_react * slope_T / conductance)
n_react = log_slope(lambda p: arrhenius_rate(
    solved_temperature(p, speed, heat_per_rate=heat_per_rate)), pressure)
assert abs(n_react - n_react_formula) < 1e-5

# Reaction prefactor proportional to temperature
n_prefactor = log_slope(lambda P: (T0 + beta * P) * rate_linear(P), load)
assert abs(n_prefactor - n - rise / T1) < 1e-5

# Warm-up with one thermal lag: exponent of the thickness removed
lag, duration = 20.0, 60.0   # s


def warming_temperature(t, P):
    return T0 + beta * P * (1 - np.exp(-t / lag))


def thickness(P):
    return quad(lambda t: arrhenius_rate(warming_temperature(t, P)) / 60,
                0, duration, epsabs=1e-11, epsrel=1e-12)[0]


weighted = quad(lambda t: arrhenius_rate(warming_temperature(t, load)) / 60
                * exponent_formula(warming_temperature(t, load)), 0, duration)[0]
n_thickness = log_slope(thickness, load)
assert abs(n_thickness - weighted / thickness(load)) < 1e-5

# Flash heating under a pad asperity, all contact heat sent into the wafer
contact_fraction, asperity_length, oxide = 0.01, 20e-6, 0.5e-6
k_ox, c_ox, k_si, c_si = 1.4, 1.63e6, 148.0, 1.65e6  # W/(m K), J/(m^3 K)
contact_flux = friction * load / contact_fraction
contact_time = asperity_length / speed
flash = contact_flux * (oxide / k_ox
                        + 2 * np.sqrt(contact_time / np.pi) / np.sqrt(k_si * c_si))
cells = np.concatenate((np.full(25, oxide / 25), 50e-9 * 1.08**np.arange(90)))
k_cell = np.where(np.arange(cells.size) < 25, k_ox, k_si)
capacity = cells * np.where(np.arange(cells.size) < 25, c_ox, c_si)
half = cells / (2 * k_cell)
bonds = 1 / (half[:-1] + half[1:])
conduction = np.zeros((cells.size, cells.size))
for i, g in enumerate(bonds):
    conduction[i:i + 2, i:i + 2] += g * np.array([[1, -1], [-1, 1]])
steps = 1000
time_step = contact_time / steps
propagator = np.linalg.inv(np.diag(capacity) / time_step + conduction)
field = np.zeros(cells.size)
for _ in range(steps):
    drive = capacity * field / time_step
    drive[0] += contact_flux
    field = propagator @ drive
flash_numeric = field[0] + contact_flux * half[0]
assert abs(flash_numeric / flash - 1) < 0.02   # oxide heat storage and grid
flash_shift = flash * sensitivity

print(f"Pressure: {pressure/1e3:.1f} kPa")
print(f"Sliding speed: {speed:.1f} m/s")
print(f"Friction coefficient: {friction:.2f}")
print(f"Thermal conductance: {conductance:.0f} W/(m^2 K)")
print(f"Temperature without friction T0: {T0:.1f} K")
print(f"Activation energy: {E/1e3:.1f} kJ/mol")
print(f"Activation energy: {E/constants.N_A/constants.e:.3f} eV")
print(f"E/Rg: {a:.1f} K")
print(f"Frictional heat flux: {friction*load:.0f} W/m^2")
print(f"Frictional temperature rise: {rise:.2f} K")
print(f"Surface temperature: {T1:.2f} K")
print(f"Rate at operating point (input): {rate_ref:.1f} nm/min")
print(f"Local exponent, formula: {n:.4f}")
print(f"Pressure exponent, numerical: {n_p:.4f}")
print(f"Speed exponent, numerical: {n_v:.4f}")
print(f"d ln R/dT: {100*sensitivity:.2f} percent/K")
print(f"Drift dn/d ln P: {drift_formula:.4f}")
print(f"Formal maximum exponent: {n_max:.3f}")
print(f"Reaction-law rate at zero load: {rate_linear(0):.1f} nm/min")
print(f"Rate ratio, double load, full law: {ratio_double:.3f}")
print(f"Rate ratio, double load, local power: {2**n:.3f}")
print(f"Rate ratio, half load, full law: {ratio_half:.3f}")
print(f"Rate ratio, half load, local power: {0.5**n:.3f}")
print(f"Exponent at double load: {exponent_formula(T0+2*rise):.3f}")
print(f"Temperature rise for n = 1: {rise_unit:.2f} K")
print(f"Load pV for n = 1: {rise_unit/beta/1e3:.2f} kPa m/s")
print(f"Mechanical rate at operating load: {mechanical_ref:.0f} nm/min")
for fraction, r, value in series_table:
    print(f"Series model, load x{fraction:g}: r = {r:.3f}, n = {value:.3f}")
print(f"Cooling power m: {m:.1f}; n_p = {n_p_cool:.3f}, n_V = {n_v_cool:.3f}")
print(f"Friction softening: {100*softening:.1f} percent/K; n = {n_soft:.3f}")
print(f"TaN density: {density/1e3:.1f} g/cm^3")
print(f"TaN molar mass: {molar_mass*1e3:.0f} g/mol")
print(f"Oxidation heat released: {reaction_heat/1e3:.0f} kJ/mol")
print(f"Reaction heat flux: {q_react:.1f} W/m^2")
print(f"Exponent with reaction heat: {n_react:.4f}")
print(f"Exponent with prefactor prop. to T: {n_prefactor:.4f}")
print(f"Thermal lag: {lag:.0f} s; polishing time: {duration:.0f} s")
print(f"Exponent of removed thickness: {n_thickness:.3f}")
print(f"Contact area fraction: {100*contact_fraction:.1f} percent")
print(f"Asperity length: {asperity_length*1e6:.0f} um")
print(f"Oxide thickness: {oxide*1e9:.0f} nm")
print(f"Oxide, Si conductivity: {k_ox:.1f}, {k_si:.0f} W/(m K)")
print(f"Si heat capacity: {c_si/1e6:.2f} MJ/(m^3 K)")
print(f"Contact time: {contact_time*1e6:.0f} us")
print(f"Flash rise, estimate: {flash:.3f} K")
print(f"Flash rise, transient conduction: {flash_numeric:.3f} K")
print(f"Flash effect on exponent at this contact fraction, at most about: {flash_shift:.3f}")
print("checks complete")
```

It prints:

```
Pressure: 14.0 kPa
Sliding speed: 1.0 m/s
Friction coefficient: 0.40
Thermal conductance: 500 W/(m^2 K)
Temperature without friction T0: 298.0 K
Activation energy: 50.0 kJ/mol
Activation energy: 0.518 eV
E/Rg: 6013.6 K
Frictional heat flux: 5600 W/m^2
Frictional temperature rise: 11.20 K
Surface temperature: 309.20 K
Rate at operating point (input): 50.0 nm/min
Local exponent, formula: 0.7045
Pressure exponent, numerical: 0.7045
Speed exponent, numerical: 0.7045
d ln R/dT: 6.29 percent/K
Drift dn/d ln P: 0.6535
Formal maximum exponent: 5.045
Reaction-law rate at zero load: 24.1 nm/min
Rate ratio, double load, full law: 1.974
Rate ratio, double load, local power: 1.630
Rate ratio, half load, full law: 0.699
Rate ratio, half load, local power: 0.614
Exponent at double load: 1.312
Temperature rise for n = 1: 16.44 K
Load pV for n = 1: 20.55 kPa m/s
Mechanical rate at operating load: 500 nm/min
Series model, load x0.001: r = 48.181, n = 0.980
Series model, load x0.01: r = 4.851, n = 0.830
Series model, load x0.1: r = 0.519, n = 0.391
Series model, load x0.5: r = 0.140, n = 0.443
Series model, load x1: r = 0.100, n = 0.731
Series model, load x2: r = 0.099, n = 1.284
Cooling power m: 0.5; n_p = 0.704, n_V = 0.352
Friction softening: -1.0 percent/K; n = 0.634
TaN density: 14.0 g/cm^3
TaN molar mass: 195 g/mol
Oxidation heat released: 1000 kJ/mol
Reaction heat flux: 60.3 W/m^2
Exponent with reaction heat: 0.7093
Exponent with prefactor prop. to T: 0.7407
Thermal lag: 20 s; polishing time: 60 s
Exponent of removed thickness: 0.520
Contact area fraction: 1.0 percent
Asperity length: 20 um
Oxide thickness: 500 nm
Oxide, Si conductivity: 1.4, 148 W/(m K)
Si heat capacity: 1.65 MJ/(m^3 K)
Contact time: 20 us
Flash rise, estimate: 0.381 K
Flash rise, transient conduction: 0.378 K
Flash effect on exponent at this contact fraction, at most about: 0.024
checks complete
```
